# The densest packing of hard-disc ligands on a flat surface: test program

```python
# Result under test: non-overlapping discs of radius r in a plane have at most
# n_max = 1/(2 sqrt(3) r^2) centres per area, reached by hexagonal packing.
# For ligands with r = 0.20 nm this is about 7.2 per nm^2.
# Lengths are in nm, areas in nm^2. DIAMETER = 2 r is the least centre distance.
# The ceiling is then used for methyl ligands in alumina atomic-layer deposition.
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.spatial import Delaunay, cKDTree

RADIUS = 0.20
DIAMETER = 2 * RADIUS


def density_limit(radius):
    return 1 / (2 * np.sqrt(3) * radius**2)


n_max = density_limit(RADIUS)
triangle_bound = np.sqrt(3) * RADIUS**2


def counted_density(angle_deg, region_radius=60.0):
    """Count rhombic-lattice centres inside a large circle."""
    i, j = np.meshgrid(np.arange(-220, 221), np.arange(-220, 221))
    angle = np.radians(angle_deg)
    x = DIAMETER * (i + j * np.cos(angle))
    y = DIAMETER * j * np.sin(angle)
    inside = x**2 + y**2 <= region_radius**2
    centres = np.column_stack([x[inside], y[inside]])
    nearest = cKDTree(centres).query(centres, k=2)[0][:, 1].min()
    assert abs(nearest - DIAMETER) < 1e-9
    return len(centres) / (np.pi * region_radius**2)


hex_count = counted_density(60)
square_count = counted_density(90)
assert abs(hex_count / n_max - 1) < 3e-3  # boundary error of a finite count
assert abs(square_count * 4 * RADIUS**2 - 1) < 3e-3

# Covered fraction from a midpoint grid over a rectangle holding two discs.
width, height = DIAMETER, np.sqrt(3) * DIAMETER
gx, gy = np.meshgrid((np.arange(400) + 0.5) / 400 * width,
                     (np.arange(700) + 0.5) / 700 * height)
two_centres = np.array([[0.0, 0.0], [width / 2, height / 2]])
grid_distance = cKDTree(two_centres, boxsize=[width, height]).query(
    np.column_stack([gx.ravel(), gy.ravel()]))[0]
covered_grid = np.mean(grid_distance <= RADIUS)
covered_hex = np.pi / (2 * np.sqrt(3))
assert abs(covered_grid - covered_hex) < 1e-3  # grid resolution


def periodic_triangles(points, box):
    """One copy of each Delaunay triangle of a periodic set of centres."""
    copies = np.vstack([points + np.array([a, b]) * box
                        for a in (-1, 0, 1) for b in (-1, 0, 1)])
    near = np.all((copies > -1.5) & (copies < box + 1.5), axis=1)
    copies = copies[near]
    corners = copies[Delaunay(copies).simplices]
    middle = corners.mean(axis=1)
    corners = corners[np.all((middle >= 0) & (middle < box), axis=1)]
    u = corners[:, 1] - corners[:, 0]
    v = corners[:, 2] - corners[:, 0]
    cross = u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0]
    uu, vv = (u**2).sum(axis=1), (v**2).sum(axis=1)
    offset = np.column_stack([v[:, 1] * uu - u[:, 1] * vv,
                              u[:, 0] * vv - v[:, 0] * uu])
    offset /= 2 * cross[:, None]
    circumradius = np.hypot(offset[:, 0], offset[:, 1])
    circumcentre = np.mod(corners[:, 0] + offset, box)
    sides = np.sort(np.column_stack(
        [np.sqrt(uu), np.sqrt(vv), np.hypot(*(u - v).T)]), axis=1)
    a, b, c = sides.T
    largest_angle = np.degrees(np.arccos((a*a + b*b - c*c) / (2*a*b)))
    return np.abs(cross) / 2, circumradius, circumcentre, largest_angle


def insert_discs(points, candidates, box):
    """Accept candidates in turn when they overlap no disc already present."""
    if len(points) and len(candidates):
        gap = cKDTree(points, boxsize=box).query(candidates)[0]
        candidates = candidates[gap >= DIAMETER]
    new = np.empty((len(candidates), 2))
    k = 0
    for centre in candidates:
        delta = np.abs(new[:k] - centre)
        delta = np.minimum(delta, box - delta)
        if k == 0 or (delta**2).sum(axis=1).min() >= DIAMETER**2:
            new[k] = centre
            k += 1
    return np.vstack([points, new[:k]])


def check_triangles(points, box):
    area, circumradius, _, angle = periodic_triangles(points, box)
    nearest = cKDTree(points, boxsize=box).query(points, k=2)[0][:, 1].min()
    assert nearest >= DIAMETER * (1 - 1e-9)
    assert len(area) == 2 * len(points)
    assert abs(area.sum() / np.prod(box) - 1) < 1e-9
    assert circumradius.max() < DIAMETER * (1 + 1e-9)
    assert 60 - 1e-6 <= angle.min() and angle.max() < 120
    assert area.min() >= triangle_bound * (1 - 1e-9)
    return area.min() / triangle_bound, angle.max(), circumradius.max()


# Random irreversible placement, then filling of every remaining hole.
random_box = np.array([16.0, 16.0])
random_densities, random_checks = [], []
for seed in (1, 2, 3):
    rng = np.random.default_rng(seed)
    discs = np.empty((0, 2))
    for _ in range(300):
        discs = insert_discs(discs, rng.random((3000, 2)) * random_box,
                             random_box)
    for _ in range(50):
        _, big_r, hole, _ = periodic_triangles(discs, random_box)
        if not np.any(big_r >= DIAMETER):
            break
        discs = insert_discs(discs, hole[big_r >= DIAMETER], random_box)
    random_checks.append(check_triangles(discs, random_box))
    random_densities.append(len(discs) / np.prod(random_box))
n_random = np.mean(random_densities)
random_checks = np.array(random_checks)
assert n_random < 0.7 * n_max

# Nearly close-packed layer: spacing 4 % above contact, small random shifts.
rng = np.random.default_rng(4)
spacing = 1.04 * DIAMETER
jitter_box = np.array([20 * spacing, 20 * spacing * np.sqrt(3) / 2])
col, row = np.meshgrid(np.arange(20), np.arange(20))
layer = np.column_stack([(col + 0.5 * (row % 2)).ravel() * spacing,
                         row.ravel() * spacing * np.sqrt(3) / 2])
phase = rng.random(400) * 2 * np.pi
shift = 0.0199 * DIAMETER * np.sqrt(rng.random(400))
layer += np.column_stack([shift * np.cos(phase), shift * np.sin(phase)])
layer = np.mod(layer, jitter_box)
jitter_ratio = check_triangles(layer, jitter_box)[0]
n_jitter = len(layer) / np.prod(jitter_box)
assert n_jitter < n_max

# Finite square patch with a row of centres along its lower edge.
patch = 10.0
patch_count = 0
for k in range(int(patch / (DIAMETER * np.sqrt(3) / 2) + 1e-9) + 1):
    xs = DIAMETER * (np.arange(100) + 0.5 * (k % 2))
    patch_count += int(np.sum(xs <= patch + 1e-9))
patch_bound = (patch + DIAMETER)**2 * n_max
assert n_max * patch**2 < patch_count <= patch_bound

# Aluminium per cycle: 3 n_Al = reacted OH + remaining methyl.
oh_reacted = 5.0        # per nm^2, rough
film_density = 3.0      # g/cm^3, rough
molar_mass = 2 * 26.98 + 3 * 16.00   # g/mol
al_ceiling = (oh_reacted + n_max) / 3
al_random = (oh_reacted + n_random) / 3
al_volume = 2 * film_density * N_A / molar_mass * 1e-21   # per nm^3
growth_ceiling = al_ceiling / al_volume
growth_random = al_random / al_volume

# Event-by-event tally on 100 nm^2: each molecule meets one or two OH groups
# while they last, and keeps its other methyls on the surface.
rng = np.random.default_rng(5)
oh_left, methyl, aluminium = int(100 * oh_reacted), 0, 0
while True:
    used = min(int(rng.integers(1, 3)), oh_left)
    if methyl + 3 - used > 100 * n_max:
        break
    oh_left -= used
    methyl += 3 - used
    aluminium += 1
assert oh_left == 0
assert 0 <= 100 * al_ceiling - aluminium < 1  # less than one molecule fits

# Neglected effects.
n_small_r, n_large_r = density_limit(0.19), density_limit(0.21)
amplitude, period = 0.3, 10.0
slope = 2 * np.pi * amplitude / period
area_factor = quad(lambda t: np.sqrt(1 + (slope * np.cos(t))**2),
                   0, 2 * np.pi)[0] / (2 * np.pi)
assert abs(area_factor - (1 + slope**2 / 4)) < 1e-3

# Two methyls on one Al: rows of pairs, best sideways shift found by scanning.
bond, bond_angle = 0.196, 120.0   # Al-C length and C-Al-C angle, rough
pair = 2 * bond * np.sin(np.radians(bond_angle / 2))
row_period = pair + DIAMETER
shifts = np.linspace(0, row_period, 20001)
sideways = np.array([shifts, shifts + pair, shifts - pair]) % row_period
sideways = np.minimum(sideways, row_period - sideways).min(axis=0)
best = np.argmax(sideways)
row_height = np.sqrt(DIAMETER**2 - sideways[best]**2)
n_pairs = 2 / (row_period * row_height)
pair_formula = 2 / ((pair + DIAMETER) * np.sqrt(DIAMETER**2 - pair**2 / 4))
assert abs(n_pairs / pair_formula - 1) < 1e-3  # step of the scan
pair_box = np.array([10 * row_period, 20 * row_height])
pair_points = np.array([[(c * row_period + (r % 2) * shifts[best] + e)
                         % pair_box[0], r * row_height]
                        for r in range(20) for c in range(10)
                        for e in (0.0, pair)])
close = cKDTree(pair_points, boxsize=pair_box).query_pairs(DIAMETER - 1e-7)
assert len(close) == len(pair_points) // 2  # only bonded partners are closer
assert n_pairs > n_max

print(f"ligand radius: {RADIUS:.2f} nm")
print(f"centre distance at contact: {DIAMETER:.2f} nm")
print(f"area per ligand, hexagonal: {1 / n_max:.4f} nm^2")
print(f"density limit: {n_max:.3f} per nm^2")
print(f"density limit: {n_max * 1e14:.2e} per cm^2")
print(f"density from counting hexagonal centres: {hex_count:.3f} per nm^2")
print(f"square packing, formula: {1 / DIAMETER**2:.3f} per nm^2")
print(f"square packing, counted: {square_count:.3f} per nm^2")
print(f"covered fraction, formula: {covered_hex:.4f}")
print(f"covered fraction, grid: {covered_grid:.4f}")
print(f"least triangle area allowed: {triangle_bound:.4f} nm^2")
print(f"random packings, least area / bound: {random_checks[:, 0].min():.3f}")
print(f"random packings, largest angle: {random_checks[:, 1].max():.1f} deg")
print(f"random packings, largest circumradius: "
      f"{random_checks[:, 2].max():.3f} nm")
print(f"jittered layer, least area / bound: {jitter_ratio:.3f}")
print(f"jittered layer, density: {n_jitter:.3f} per nm^2")
print(f"patch side: {patch:.0f} nm")
print(f"patch, limit times area: {n_max * patch**2:.1f} ligands")
print(f"patch, centres counted: {patch_count} ligands")
print(f"patch, upper bound with edge: {patch_bound:.1f} ligands")
print(f"reacted OH (rough input): {oh_reacted:.1f} per nm^2")
print(f"film density (rough input): {film_density:.1f} g/cm^3")
print(f"molar mass of Al2O3: {molar_mass:.2f} g/mol")
print(f"Al ceiling per cycle: {al_ceiling:.2f} per nm^2")
print(f"Al tally on 100 nm^2: {aluminium} atoms")
print(f"Al number density in film: {al_volume:.1f} per nm^3")
print(f"growth ceiling per cycle: {growth_ceiling:.3f} nm")
print(f"random placement, density: {n_random:.2f} per nm^2")
print(f"random placement, share of limit: {n_random / n_max:.2f}")
print(f"random placement, covered fraction: "
      f"{n_random * np.pi * RADIUS**2:.3f}")
print(f"random placement, growth per cycle: {growth_random:.3f} nm")
print(f"limit for radius 0.19 nm: {n_small_r:.2f} per nm^2")
print(f"limit for radius 0.21 nm: {n_large_r:.2f} per nm^2")
print(f"corrugation amplitude: {amplitude:.1f} nm")
print(f"corrugation period: {period:.0f} nm")
print(f"corrugation, added true area: {100 * (area_factor - 1):.2f} %")
print(f"Al-C bond length (rough input): {bond:.3f} nm")
print(f"C-Al-C angle (rough input): {bond_angle:.0f} deg")
print(f"methyl distance on one Al: {pair:.3f} nm")
print(f"row packing of bonded pairs: {n_pairs:.2f} methyl per nm^2")
print(f"bonded pairs, excess over limit: {100 * (n_pairs / n_max - 1):.1f} %")
print("all assertions hold")
```

It prints:

```
ligand radius: 0.20 nm
centre distance at contact: 0.40 nm
area per ligand, hexagonal: 0.1386 nm^2
density limit: 7.217 per nm^2
density limit: 7.22e+14 per cm^2
density from counting hexagonal centres: 7.217 per nm^2
square packing, formula: 6.250 per nm^2
square packing, counted: 6.249 per nm^2
covered fraction, formula: 0.9069
covered fraction, grid: 0.9072
least triangle area allowed: 0.0693 nm^2
random packings, least area / bound: 1.017
random packings, largest angle: 118.8 deg
random packings, largest circumradius: 0.400 nm
jittered layer, least area / bound: 1.025
jittered layer, density: 6.672 per nm^2
patch side: 10 nm
patch, limit times area: 721.7 ligands
patch, centres counted: 740 ligands
patch, upper bound with edge: 780.6 ligands
reacted OH (rough input): 5.0 per nm^2
film density (rough input): 3.0 g/cm^3
molar mass of Al2O3: 101.96 g/mol
Al ceiling per cycle: 4.07 per nm^2
Al tally on 100 nm^2: 407 atoms
Al number density in film: 35.4 per nm^3
growth ceiling per cycle: 0.115 nm
random placement, density: 4.36 per nm^2
random placement, share of limit: 0.60
random placement, covered fraction: 0.548
random placement, growth per cycle: 0.088 nm
limit for radius 0.19 nm: 8.00 per nm^2
limit for radius 0.21 nm: 6.55 per nm^2
corrugation amplitude: 0.3 nm
corrugation period: 10 nm
corrugation, added true area: 0.88 %
Al-C bond length (rough input): 0.196 nm
C-Al-C angle (rough input): 120 deg
methyl distance on one Al: 0.339 nm
row packing of bonded pairs: 7.47 methyl per nm^2
bonded pairs, excess over limit: 3.5 %
all assertions hold
```
